\section*{Electron density at a proton in jellium: RPA versus Kohn--Sham, part 2}

A fixed point charge $+Ze$ ($Z=1$ for the proton) sits at the origin of a spin-unpolarised, zero-temperature electron gas with a rigid neutralising background. We compare the pile-up $\delta n(0)=n(0)-n_0$ in linear RPA and Kohn--Sham LDA at $r_s=2$ and $4$, and ask whether nonlinearity or exchange and correlation causes the difference. Units are SI; potentials are electron potential energies; $a_0$ is the Bohr radius, $n_0=k_F^3/3\pi^2$, $k_Fa_0=(9\pi/4)^{1/3}/r_s$, $E_F=\hbar^2k_F^2/2m$.

At wave number $q=2k_Fx$ the free-electron response is $-N_0F(x)$, with $N_0=mk_F/(\pi^2\hbar^2)$ and $F(x)=\frac12+\frac{1-x^2}{4x}\ln\left|\frac{1+x}{1-x}\right|$. With $\lambda=1/(\pi k_Fa_0)$, RPA gives
\begin{equation}
\frac{\delta n_{\rm RPA}(0)}{n_0}=12Z\lambda\,I,\qquad I=\int_0^\infty\frac{x^2F(x)}{x^2+\lambda F(x)}\,dx .
\label{rpa}
\end{equation}
The linear response to the unscreened charge bounds it:
\begin{equation}
\frac{\delta n_{\rm RPA}(0)}{n_0}<\frac{3\pi Z}{2k_Fa_0},\qquad\text{that is}\qquad
\delta n_{\rm RPA}(0)<\frac{Z\,(k_Fa_0)^2}{2}\,\frac{1}{\pi a_0^3}.
\label{bound}
\end{equation}
Linearised LDA, with $f_{xc}=dv_{xc}/dn$ at $n_0$, gives
\begin{equation}
\frac{\delta n_{\rm lin}(0)}{n_0}=12Z\lambda\int_0^\infty\frac{x^2F\,dx}{x^2+\lambda F+\phi x^2F},\qquad\phi=N_0f_{xc}.
\label{lin}
\end{equation}
The Kohn--Sham potential is as follows; nonlinear Hartree theory drops $v_{xc}$:
\begin{equation}
V(r)=\frac{e^2}{4\pi\varepsilon_0}\Big[-\frac Zr+\frac{4\pi}{r}\int_0^r\delta n\,r'^2dr'+4\pi\int_r^\infty\delta n\,r'dr'\Big]+v_{xc}(n_0+\delta n)-v_{xc}(n_0).
\label{ks}
\end{equation}
Orbitals $r^{-1}u(r)Y_{lm}$ obey
\begin{equation}
u''=\Big[\frac{l(l+1)}{r^2}+\frac{2mV}{\hbar^2}-k^2\Big]u,\qquad E=\frac{\hbar^2k^2}{2m},\qquad \frac{2mV}{\hbar^2}\to-\frac{2Z}{a_0r}.
\label{radial}
\end{equation}
The density follows from $g_l=(2m/\hbar^2)u_{\rm reg}u_{\rm out}/W$ (regular and outgoing solutions, Wronskian $W$), integrated over energy on a complex contour, the line from $k=2i/a_0$ to $k_F$. At the origin, equivalently,
\begin{equation}
n(0)=2\sum_b|\psi_b(0)|^2+\frac1{\pi^2}\int_0^{k_F}\frac{k^2\,dk}{|f(k)|^2}.
\label{jost}
\end{equation}
Here $b$ labels bound states, and the $s$ wave with $u(0)=0$, $u'(0)=1$ has outer amplitude $|f|/k$. For the bare Coulomb potential $|f|^{-2}=S(\eta)=2\pi\eta/(1-e^{-2\pi\eta})$, $\eta=Z/(ka_0)$. Averaged with weight $3k^2dk/k_F^3$, its first-order term $\pi\eta$ gives the first bound in \eqref{bound}; the second-order term is $2\pi Z/(3k_Fa_0)$ times the first. The exact cusp is $n'(0)=-2Zn(0)/a_0$; linear theory has $n_0$ in place of $n(0)$.

\subsection*{How it is solved}

The grid is uniform in $\xi=r+c\ln(r/a_0)$ with $c=r_sa_0/2$, logarithmic near the nucleus and linear far away. Let $p=dr/d\xi=r/(r+c)$ and $u=\sqrt p\,w$, with dots for $d/d\xi$. Then $u'=p^{-1/2}\dot w+\frac12p^{-3/2}\dot p\,w$, the first-derivative terms cancel in the next step, and $u''=p^{-3/2}(\ddot w-Sw)$ with $S=\frac34(\dot p/p)^2-\frac12\ddot p/p$. Using $\dot p/p=p'=c/(r+c)^2$ and $\ddot p/p=p'^2+pp''$ with $p''=-2c/(r+c)^3$ gives $S=(c^2/4+cr)/(r+c)^4$. Equation \eqref{radial}, $u''=Qu$, becomes $\ddot w=\sigma w$ with $\sigma=p^2Q+S$, and the Wronskian of two solutions is the same in $(w,\xi)$ as in $(u,r)$.

The Numerov method follows from $w_{i+1}-2w_i+w_{i-1}=h^2\ddot w_i+\frac{h^4}{12}w^{(4)}_i+O(h^6)$, with $w^{(4)}$ replaced by the second difference of $\sigma w$. In terms of $d_i=1-h^2\sigma_i/12$ and $y_i=d_iw_i$ it reads $y_{i+1}=(12/d_i-10)\,y_i-y_{i-1}$. For two solutions this recursion leaves $D=y^{\rm reg}_iy^{\rm out}_{i+1}-y^{\rm reg}_{i+1}y^{\rm out}_i$ independent of $i$. Where $\sigma=-\kappa^2$ is nearly constant, as at the outer edge, $D=(1+\kappa^2h^2/12)^2\,W\sin(\kappa h)/\kappa=hW[1+O(h^4)]$, which supplies $W$. The regular solution starts from $r^{l+1}[1-Zr/((l+1)a_0)]$, the series solution of \eqref{radial}. The outgoing one starts from $\sqrt r\,H^{(1)}_{l+1/2}(kr)$ at $r=R$, beyond which $V$ is set to zero. The box has $k_FR=18$ and $l\le20$.

The induced density has a Friedel tail that oscillates with wave number $2k_F$, and a sharp cut at $R$ would leave a spurious net charge. In the sources of \eqref{ks}, $\delta n$ is therefore multiplied by a window that equals 1 up to $R/2$ and falls as a squared cosine to 0 at $R$. For the iteration, a change $\delta V$ of the input changes the output Hartree potential by about $-KN_0\,\delta V$ in the Thomas--Fermi estimate ($K$ is the Coulomb integral operator including the window), so the residual is multiplied by $(1+KN_0)^{-1}$ before Anderson mixing. This operator is invertible, so the preconditioned residual vanishes only where the true one does. The values $n(0)$ and $n'(0)$ come from a cubic fit at small $r$.

A global check comes from the Friedel sum rule. Let $\delta_l(k)$ be the phase shift followed continuously outward from zero at $r=0$, so that it counts nodes. By the oscillation theorem the number of states of given $l,m$ and spin below $E_F$ in a large sphere equals the number of nodes of $u$ at $E_F$, which changes by $\delta_l(k_F)/\pi$ on average, bound states included. Equation \eqref{ks} has a solution with $V$ decaying faster than $1/r$ only if the added electrons number $Z$, so
\begin{equation}
\frac2\pi\sum_l(2l+1)\,\delta_l(k_F)=Z .
\label{friedel}
\end{equation}

The numerical check tests the solver on cases where it could fail. At $Z=\pm0.005$ the odd part $[\delta n_{+}-\delta n_{-}]/(2Zn_0)$, whose relative error is $O(Z^2)$, is $2.7605$ and $4.6868$ in Hartree theory against $2.7604$ and $4.6863$ from \eqref{rpa}, and $3.0893$ and $5.6667$ in LDA against $3.0891$ and $5.6660$ from \eqref{lin}. The slope $a_0n'(0)/(Zn_0)$ of the Hartree runs is $-2.0002$ and $-2.0005$. At $Z=1$ the Kohn--Sham ratio $-a_0n'(0)/n(0)$ is $2.0000$ at both densities. Equation \eqref{jost}, evaluated on the real axis by adaptive integration in the converged potential, gives $n(0)/n_0=17.542$ and $97.613$ against $17.542$ and $97.612$ from the contour. A run with $k_FR=24$, $l\le27$ and a finer step reproduces $\delta n(0)/n_0$ to all printed digits. The Friedel sums are $1.0010$ and $1.0015$, above $Z$ by 0.10\% and 0.15\% of $Z$ and inside the tolerance of $0.005$; that the excess comes from the finite box and window is a conjecture.

\subsection*{The comparison}

For $Z=1$ the values of $\delta n(0)/n_0$ are:
\begin{center}
\begin{tabular}{lcc}
 & $r_s=2$ & $r_s=4$\\
linear RPA & 2.76 & 4.69\\
linear LDA & 3.09 & 5.67\\
nonlinear Hartree & 12.6 & 59.5\\
Kohn--Sham LDA & 16.5 & 96.6
\end{tabular}
\end{center}
The Kohn--Sham pile-up is $16.542\times2.0138\times10^{29}=3.33\times10^{30}\ \mathrm{m^{-3}}=0.494\,a_0^{-3}$ at $r_s=2$ and $96.612\times2.5173\times10^{28}=2.43\times10^{30}\ \mathrm{m^{-3}}=0.360\,a_0^{-3}$ at $r_s=4$. Then
\begin{equation}
\frac{\delta n_{\rm KS}(0)}{\delta n_{\rm RPA}(0)}=\frac{16.542}{2.7604}=6.0\quad(r_s=2),\qquad\frac{96.612}{4.6863}=20.6\quad(r_s=4).
\end{equation}
Linear RPA recovers 16.7\% and 4.9\% of the Kohn--Sham LDA pile-up. The Kohn--Sham values also lie far above the bounds $4.911$ and $9.822$, so even the linear response of free electrons to a wholly unscreened proton falls short.

\subsection*{Nonlinearity against exchange and correlation}

Adding LDA exchange and correlation to the linear theory multiplies the RPA value by $1.12$ and $1.21$. Leaving them out but solving to all orders in $Z$ multiplies it by $4.56$ and $12.70$. In this model the linearisation is therefore the main fault. Exchange and correlation are not negligible, and they count for more in the nonlinear problem than in the linear one: Kohn--Sham over Hartree is $1.32$ and $1.62$. The sign follows from $f_{xc}<0$ in the linear case, where a pile-up deepens the potential. The cause of the larger factor in the nonlinear problem was not isolated.

The dependence on $Z$ shows the nonlinearity directly. In a linear theory $\delta n(0)/(Zn_0)$ is constant. In Kohn--Sham LDA, for $Z\to0$, $0.25$, $0.5$, $0.75$, $1$, it is
\begin{align}
r_s=2:&\quad 3.09,\ 4.62,\ 7.09,\ 10.9,\ 16.5,\nonumber\\
r_s=4:&\quad 5.67,\ 12.1,\ 26.5,\ 53.3,\ 96.6.\nonumber
\end{align}
The rise is monotonic, which the program tests. Each step of $0.25$ in $Z$ multiplies the value by about $1.5$ at $r_s=2$ and by $1.8$ to $2.2$ at $r_s=4$; these factors are observations on the computed points, not a derived law. Already at $Z=0.25$ the nonlinear value is $4.624/3.0891=1.5$ and $12.134/5.6660=2.1$ times the linear LDA one.

\subsection*{Why the gap grows with $r_s$}

In units of $1/(\pi a_0^3)=2.1481\times10^{30}\ \mathrm{m^{-3}}$ the Kohn--Sham $n(0)$ is $1.64$ at $r_s=2$ and $1.14$ at $r_s=4$, while $n_0$ drops by a factor of 8. The density at the proton stays on the atomic scale at both densities. The RPA pile-up in the same unit is $5.5589\times10^{29}/2.1481\times10^{30}=0.259$ and $1.1797\times10^{29}/2.1481\times10^{30}=0.055$, below the bounds $(k_Fa_0)^2/2=0.460$ and $0.115$ of \eqref{bound}. From $r_s=2$ to 4 the Kohn--Sham pile-up falls to $2.4320/3.3313=0.730$ of its value and the RPA one to $1.1797/5.5589=0.212$, so the gap grows by $0.730/0.212=3.44$. Since the RPA pile-up lies below \eqref{bound}, the ratio lies above $16.542/4.911=3.37$ at $r_s=2$ and $96.612/9.822=9.84$ at $r_s=4$. This floor would rise as $r_s^2$, a factor of 4, if the Kohn--Sham pile-up were constant; because the pile-up falls to $0.730$ of its value, the floor rises by $4\times0.730=2.92$.

Equation \eqref{jost} shows where the density comes from. The Kohn--Sham potential has one bound $s$ level at each of the two densities. At $r_s=4$ its Kohn--Sham binding energy is $5.0\times10^{-20}$ J, about $0.10\,E_F$ with $E_F=5.018\times10^{-19}$ J, and $n(0)/n_0=61.1+36.5$ (bound plus continuum). The phase shift $\delta_0(k_F)=1.5917$ is close to $\pi/2$: the $s$ channel holds $(2/\pi)\times1.5917=1.01$ extra electrons, made of 2 in the bound level and a deficit of $0.99$ in the continuum, and the higher waves add little ($\delta_1=-0.0134$). At $r_s=2$ the level is barely bound, at about $5\times10^{-22}$ J or $2.5\times10^{-4}E_F$; so small an eigenvalue is sensitive to the tail of the potential, and its convergence was not tested. There $n(0)/n_0=0.7+16.8$, almost all continuum, and the $s$ channel holds $(2/\pi)\times1.0471=0.67$ of the screening charge. So at $r_s=2$ the statement that the bound state causes the pile-up is false in the literal sense.

The continuum parts are in fact larger than the bare Coulomb potential can give. From $e^y>1+y$ follows $y/(1-e^{-y})=y+y/(e^y-1)<y+1$, so $S<1+2\pi\eta$, and the Fermi average of $S$ is below $1+2\times4.911=10.8$ and $1+2\times9.822=20.6$, to be set against $16.8$ and $36.5$. A level near threshold can do this. Let $V$ be negligible beyond a range $b$. For $k\ll1/b$ the interior solution does not depend on energy to leading order; write $u(b)=u_b$ and $u'(b)=-\kappa u_b$ with $|\kappa|b\ll1$. Then $|f|^2=u_b^2(k^2+\kappa^2)$, and for $k\gg|\kappa|$ the enhancement $|f|^{-2}$ rises as $k^{-2}$ towards low $k$, faster than the Coulomb $k^{-1}$. Up to a cut $K$ with $|\kappa|\ll K\ll1/b$, the continuum term of \eqref{jost} is
\begin{equation}
\frac{1}{\pi^2u_b^2}\Big[K-|\kappa|\arctan\frac{K}{|\kappa|}\Big]\approx\frac{K}{\pi^2u_b^2}-\frac{|\kappa|}{2\pi u_b^2}.
\end{equation}
For $\kappa>0$ the solution joins $e^{-\kappa r}$, a bound state of energy $-\hbar^2\kappa^2/2m$ with norm close to $u_b^2/2\kappa$, which adds $2\times2\kappa/(4\pi u_b^2)=\kappa/(\pi u_b^2)$. The sum of the $\kappa$-dependent terms is $+\kappa/(2\pi u_b^2)$ for $\kappa>0$, and $-|\kappa|/(2\pi u_b^2)$, the same expression, for $\kappa<0$. To this order $n(0)$ passes smoothly through the threshold and the bound share is proportional to $\kappa$. The scale of this part of $n(0)$ is set by $1/u_b^2$ and not by $|f(0)|=|u_b\kappa|$, which vanishes at the threshold while $n(0)$ has no peak there: it grows linearly with $\kappa$, so at equal $|\kappa|$ the bound side lies higher by $|\kappa|/(\pi u_b^2)$. A large pile-up therefore does not require the level to be bound. With the Hartree energy $E_h=4.3597\times10^{-18}$ J, $\kappa a_0=\sqrt{2E_b/E_h}$ is $0.015$ at $r_s=2$, consistent with a small bound share, and $0.15$ at $r_s=4$, where $\kappa b\ll1$ is marginal for a range of a few $a_0$ and the argument is qualitative. For such a range $k_Fb$ is of order one or larger at both densities, so the window $K\ll1/b$ covers only the lower part of the Fermi sea: the argument gives a mechanism, and whether it accounts for the size of the continuum excess was not tested. Linear response replaces $|f|^{-2}$ by its first-order term in $V$, and a function that is large because $f$ has a zero near $k=0$ cannot be represented by that term.

\subsection*{Limits of the reference value}

The Kohn--Sham $\delta n(0)$ at $Z=1$ is converged to a tested relative accuracy of $10^{-3}$ within the model (the binding energies, phase shifts and fractional-$Z$ values were not put to that test), but the error of the LDA relative to the exact density of the interacting gas is not determined here, and the spread between Hartree and LDA (factors $1.32$ and $1.62$) shows that exchange and correlation as a whole change the pile-up by tens of per cent; it does not measure the error of the LDA. Spin compensation was imposed; a polarised solution was not looked for. The binding energies are Kohn--Sham eigenvalues and not removal energies. The proton is a fixed point charge in a structureless background, with no zero-point motion and no ion cores. By the estimate made for the unscreened potential, RPA can be expected to be adequate at the origin only when $2\pi Z/(3k_Fa_0)\approx1.09\,Zr_s\ll1$. For a proton this ratio is still $0.22$ at $r_s=0.2$, so the condition needs $r_s$ of order $0.1$ or less, far from the valence densities of metals ($r_s$ of about 2 to 6).

\section*{Table of computed values}
\begin{verbatim}
a0 = 5.291772e-11 m ; Hartree energy = 4.359745e-18 J
Int F dx = 1.233701 (pi^2/8 = 1.233701)
hydrogen 1s density at nucleus 1/(pi a0^3) = 2.1481e+30 m^-3
--- rs = 2 ---
n0 = 2.0138e+29 m^-3 ; kF = 1.8133e+10 m^-1 ; EF = 2.0072e-18 J
kF a0 = 0.95958 ; lam = 0.33172 ; phi = N0 fxc = -0.35525
box R = 9.9264e-10 m, 286 points, lmax = 20
dn(0)/n0 unscreened linear bound = 4.9109
RPA integral = 0.69345 ; dn(0)/n0 linear RPA = 2.7604
dn(0)/(Z n0) Hartree solver, Z=+-0.005 = 2.7605
dn(0)/n0 linear LDA = 3.0891 ; KS solver, Z=+-0.005 = 3.0893
a0 n'(0)/(Z n0) small-Z solver = -2.0002
dn(0)/n0 nonlinear Hartree = 12.575
dn(0)/n0 KS-LDA = 16.542 ; larger box, finer grid = 16.542
KS dn(0)/(Z n0), Z=0.25,0.5,0.75,1: 4.624, 7.094, 10.922, 16.542
dn(0) RPA = 5.5589e+29 m^-3 = 0.08237 a0^-3
dn(0) KS  = 3.3313e+30 m^-3 = 0.49365 a0^-3
KS/RPA = 5.99 ; RPA/KS = 16.7 %
Hartree/RPA = 4.56 ; linear LDA/RPA = 1.12 ; KS/Hartree = 1.32
n(0)/n0: RPA = 3.760, KS = 17.542 ; KS n(0) pi a0^3 = 1.6446
KS cusp -a0 n'(0)/n(0) = 2.0000 ; linear RPA 2/(1+dn/n0) = 0.5319
KS phase shifts l=0..3 (rad): 1.0471, 0.1240, 0.0223, 0.0043
Friedel sum KS = 1.0010 ; Hartree = 1.0011
s bound states: 1 ; binding energy (J): 4.974e-22
real axis n(0)/n0: bound 0.707 + continuum 16.836 = 17.542
--- rs = 4 ---
n0 = 2.5173e+28 m^-3 ; kF = 9.0667e+09 m^-1 ; EF = 5.0180e-19 J
kF a0 = 0.47979 ; lam = 0.66344 ; phi = N0 fxc = -0.74428
box R = 1.9853e-09 m, 293 points, lmax = 20
dn(0)/n0 unscreened linear bound = 9.8218
RPA integral = 0.58864 ; dn(0)/n0 linear RPA = 4.6863
dn(0)/(Z n0) Hartree solver, Z=+-0.005 = 4.6868
dn(0)/n0 linear LDA = 5.6660 ; KS solver, Z=+-0.005 = 5.6667
a0 n'(0)/(Z n0) small-Z solver = -2.0005
dn(0)/n0 nonlinear Hartree = 59.504
dn(0)/n0 KS-LDA = 96.612 ; larger box, finer grid = 96.612
KS dn(0)/(Z n0), Z=0.25,0.5,0.75,1: 12.134, 26.457, 53.258, 96.612
dn(0) RPA = 1.1797e+29 m^-3 = 0.01748 a0^-3
dn(0) KS  = 2.4320e+30 m^-3 = 0.36038 a0^-3
KS/RPA = 20.62 ; RPA/KS = 4.9 %
Hartree/RPA = 12.70 ; linear LDA/RPA = 1.21 ; KS/Hartree = 1.62
n(0)/n0: RPA = 5.686, KS = 97.612 ; KS n(0) pi a0^3 = 1.1439
KS cusp -a0 n'(0)/n(0) = 2.0000 ; linear RPA 2/(1+dn/n0) = 0.3517
KS phase shifts l=0..3 (rad): 1.5917, -0.0134, 0.0027, 0.0009
Friedel sum KS = 1.0015 ; Hartree = 1.0015
s bound states: 1 ; binding energy (J): 4.997e-20
real axis n(0)/n0: bound 61.073 + continuum 36.540 = 97.613
growth of KS/RPA from rs=2 to rs=4: 3.44
\end{verbatim}
